# Limits and scaling of the Weyl anomaly conductivity

Take two isotropic Weyl nodes with speed $v$, electron charge $-e$, fixed chemical potential $\mu>0$ and sharp Landau levels. Intranode scattering thermalizes each node in a time $\tau$; the density imbalance $n_R-n_L$ relaxes in a constant time $\tau_v\gg\tau$. We work to first order in $\mathbf E$.

Each Landau level holds $eB/2\pi\hbar$ states per area. The zeroth level of node R moves against $\mathbf B$, that of L along it; velocities in the other levels cancel. With $\hbar\dot{\mathbf k}=-e\mathbf E$,

$$\frac{d(n_R-n_L)}{dt}=\frac{e^2\,\mathbf E\cdot\mathbf B}{2\pi^2\hbar^2}-\frac{n_R-n_L}{\tau_v},\qquad \mathbf j=\frac{e^2(\mu_R-\mu_L)}{4\pi^2\hbar^2}\mathbf B.$$

With $g=\partial n/\partial\mu$ per node, $n_R-n_L=g(\mu_R-\mu_L)$, so the steady conductivity along $\mathbf B$ gains

$$\delta\sigma=\frac{e^4B^2\tau_v}{8\pi^4\hbar^4g}.$$

## Dimensions

**Predict: which dimensionless variables remain?**

Conductivity is $e^2/\hbar$ times an inverse length, here $\mu/\hbar v$, and $\delta\sigma\propto\tau_v$. Hence $\delta\sigma=\sigma_QF(b,t)$, with

$$\sigma_Q=\frac{e^2\mu^2\tau_v}{4\pi^2\hbar^3v},\quad b=\frac{B}{B_Q},\quad B_Q=\frac{\mu^2}{2e\hbar v^2},\quad t=\frac{k_BT}{\mu}.$$

## Field

At $T=0$, the levels $\varepsilon_l=\sqrt{lb\mu^2+(\hbar vk)^2}$ and the zeroth level give

$$g=\frac{eB\,S}{4\pi^2\hbar^2v},\qquad S=1+2\sum_{1\le l<1/b}(1-lb)^{-1/2},\qquad F=\frac bS.$$

**Predict: which powers of $B$ appear at the two extremes?**

For $b>1$, the quantum limit, the sum is empty:

$$\delta\sigma=\sigma_Qb=\frac{e^3vB\tau_v}{2\pi^2\hbar^2}.$$

For $b\ll1$, let $x$ be $1/b$ minus the highest occupied index. In terms of the Hurwitz function, $S=1+2b^{-1/2}[\zeta(\tfrac12,x)-\zeta(\tfrac12,1/b)]$. Since $\zeta(\tfrac12,1/b)=-2b^{-1/2}+\tfrac12b^{1/2}+O(b^{3/2})$, at fixed $x$

$$\delta\sigma=\frac{e^4v^3B^2\tau_v}{4\pi^2\hbar\mu^2}\left[1-\tfrac12\sqrt b\,\zeta(\tfrac12,x)+O(b)\right].$$

The correction oscillates in $1/B$. The leading term, $\sigma_Qb^2/4$, meets the linear law at $b=4$, although the quantum limit begins at $b=1$.

## Temperature

**Predict: does heating raise or lower $\delta\sigma$?**

As $b\to0$ at fixed $t$, thermally averaging the density of states $\varepsilon^2/2\pi^2\hbar^3v^3$ multiplies $g$ by $1+r$, where $r=\pi^2t^2/3$. Thus $F=b^2/[4(1+r)]$: heating lowers it by the factor $1-r$ for $r\ll1$, and $r^{-1}(1-r^{-1})$ for $r\gg1$. The crossover is $T_*=\sqrt3\,\mu/\pi k_B$.

For fixed $b>1$ and $t\to0$, expand $\varepsilon_1$ about its minimum $\mu\sqrt b$. Integrating its Boltzmann tail gives an activated correction:

$$F\simeq b\left[1-\left(2\pi\sqrt b/t\right)^{1/2}e^{-(\sqrt b-1)/t}\right].$$

## Angle and scattering times

Take $\hbar\omega_c\ll k_BT\ll\mu$, with $\omega_c=eBv^2/\mu$. Add a Drude background: $\sigma_0=e^2\mu^2\tau/3\pi^2\hbar^3v$ along $\mathbf B$ and $\sigma_\perp=\sigma_0/(1+\omega_c^2\tau^2)$ across it. Then $\delta\sigma/\sigma_0=3\tau_vb^2/16\tau$, reaching unity at $B_*=4B_Q\sqrt{\tau/3\tau_v}$.

**Predict: does an in-plane field produce $\sigma_{xy}$?**

For $\mathbf B$ in the $xy$ plane at angle $\theta$ to the $x$ axis, rotating the tensor gives

$$\sigma_{xx}=\sigma_\perp+D\cos^2\theta,\qquad\sigma_{xy}=D\sin\theta\cos\theta,$$

$$D=\delta\sigma+\sigma_0\frac{\omega_c^2\tau^2}{1+\omega_c^2\tau^2}.$$

This planar Hall term is even in $\mathbf B$ and peaks at $\theta=\pi/4$. The anomaly part of $D$ divided by the orbital part is $\eta(1+\omega_c^2\tau^2)$, where $\eta=3\hbar^2\tau_v/4\mu^2\tau^3$. For $\omega_c\tau\ll1$ and $\eta\gg1$,

$$\sigma_{xx}=\sigma_0+\delta\sigma\cos^2\theta,\qquad\sigma_{xy}=\delta\sigma\sin\theta\cos\theta.$$

## Numbers

As a model for TaAs, assume 12 identical independent pairs, whose conductivities add, with $v$ = 3 × 10⁵ m/s, $\mu$ = 20 meV, $\tau$ = 0.5 ps and $\tau_v$ = 50 ps.

| Model quantity | Value |
|---|---|
| Mobility $ev^2\tau/\mu$ | 22500 cm²/(V s) |
| Field where $\omega_c\tau=1$ | 0.444 T |
| $B_*$ | 0.780 T |
| $B_Q$ | 3.38 T |
| $T_*$ | 128 K |
| Total $\sigma_0$ | 1.52 × 10⁵ S/m |
| Total $\delta\sigma$ at 0.1 T, quadratic law | 2500 S/m |
| Total $\delta\sigma$ at 10 T, $T=0$ | 3.37 × 10⁷ S/m |

**Predict: does the anomaly dominate the weak-field $\sigma_{xy}$?**

Here $\eta$ = 0.325, so the orbital part is larger. Because $\eta\propto\tau_v/\tau^3$, raising the mobility through $\tau$ reduces the anomaly's share.